# Separating spin-orbit torques from the Nernst signal in harmonic Hall fits: verification in Python

```python
"""
Second-harmonic Hall analysis of an easy-plane magnet with current along x.
Result under test, for an in-plane field B at angle phi to the current:
  R2 = [R_A b_D/(2(B+B_K)) + R_N] cos(phi) + (R_P b_y/B) cos(2 phi) cos(phi)
R2  : minus the cos(2wt) Hall voltage amplitude / peak current, I = I0 sin(wt)
R_A : half the full anomalous Hall swing;  R_P : planar Hall amplitude
b_D : damping-like field amplitude, acting as b_D (m x yhat)
b_y : field-like plus Oersted field along yhat;  B_K : easy-plane field
R_N : anomalous Nernst signal, independent of B
Synthetic data come from the full torque balance over the current cycle.
Internal units are SI (fields in tesla).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp

# Round model parameters
I0, width, length = 5e-3, 10e-6, 100e-6
t_metal, t_magnet = 5e-9, 2e-9
rho_metal, rho_magnet = 25e-8, 150e-8
M_s, B_K = 1.0e6, 0.8
R_A, R_P, R_N = 0.5, 0.05, 100e-6
b_D, b_F = 1.5e-3, -0.30e-3
noise = 2e-6
frequency, damping = 100.0, 0.02
fields = np.array([0.1, 0.15, 0.2, 0.3, 0.5, 0.8, 1.2, 1.8])
angles = 2 * np.pi * np.arange(36) / 36

# Current sharing and Oersted field (heavy metal below the magnet)
g_metal, g_magnet = t_metal / rho_metal, t_magnet / rho_magnet
share = g_metal / (g_metal + g_magnet)
J_metal = share * I0 / (width * t_metal)
b_Oe = -const.mu_0 * share * I0 / (2 * width)
b_y = b_F + b_Oe


def balance(bx, by, bz, s, plane=B_K, axis=0.0):
    """Solve m x B_eff = 0; adding plane*m to B_eff leaves the solution as is."""
    size = np.sqrt(bx**2 + by**2 + bz**2)
    mx, my, mz = bx / size, by / size, bz / size
    for _ in range(400):
        hx = bx - b_D * s * mz + (axis + plane) * mx
        hy = by + b_y * s + plane * my
        hz = bz + b_D * s * mx
        size = np.sqrt(hx**2 + hy**2 + hz**2)
        mx, my, mz = hx / size, hy / size, hz / size
    return mx, my, mz


def simulate(B_list, phi_list, drive=1.0, plane=B_K, axis=0.0, tilt=0.0,
             ordinary=0.0):
    """First and second harmonic Hall resistance from the voltage waveform."""
    wt = 2 * np.pi * np.arange(16) / 16
    B, phi, s = np.meshgrid(B_list, phi_list, np.sin(wt), indexing="ij")
    bx = B * np.cos(tilt) * np.cos(phi)
    by = B * np.cos(tilt) * np.sin(phi)
    bz = B * np.sin(tilt)
    mx, my, mz = balance(bx, by, bz, drive * s, plane, axis)
    hall = R_A * mz + 2 * R_P * mx * my
    thermal = 2 * drive * (R_N * mx + ordinary * bx) * s**2
    v = s * hall + thermal
    first = 2 * np.mean(v * np.sin(wt), axis=2)
    second = -2 * np.mean(v * np.cos(2 * wt), axis=2)
    return first, second


def design(B_list, phi_list, plane=B_K):
    """Columns multiplying b_D, b_y and R_N."""
    B, phi = np.meshgrid(B_list, phi_list, indexing="ij")
    c = np.cos(phi)
    cols = [R_A * c / (2 * (B + plane)), R_P * np.cos(2 * phi) * c / B, c]
    return np.stack([col.ravel() for col in cols], axis=1)


def fit(X, data):
    return np.linalg.lstsq(X, data.ravel(), rcond=None)[0]


def errors(X, sigma):
    return sigma * np.sqrt(np.diag(np.linalg.inv(X.T @ X)))


truth = np.array([b_D, b_y, R_N])
X = design(fields, angles)
first, exact = simulate(fields, angles)
formula = (X @ truth).reshape(exact.shape)

# Harmonics of the full solution against the linearized formulas
assert np.max(abs(first - R_P * np.sin(2 * angles))) < 2e-5
deviation = np.max(abs(exact - formula))
assert deviation < 2e-7
half = simulate(fields, angles, drive=0.5)[1]
deviation_half = np.max(abs(half - 0.5 * formula))
cubic_ratio = deviation / deviation_half
assert 7.5 < cubic_ratio < 8.5

# Time integration of the Landau-Lifshitz-Gilbert equation at peak current
B_test, phi_test = 0.1, np.radians(40)
Bx, By = B_test * np.cos(phi_test), B_test * np.sin(phi_test)


def llg(_, m):
    x, y, z = m
    hx, hy, hz = Bx - b_D * z, By + b_y, b_D * x - B_K * z
    tx, ty, tz = y * hz - z * hy, z * hx - x * hz, x * hy - y * hx
    ux, uy, uz = y * tz - z * ty, z * tx - x * tz, x * ty - y * tx
    k = -1 / (1 + damping**2)
    return [k * (tx + damping * ux), k * (ty + damping * uy),
            k * (tz + damping * uz)]


gamma = const.physical_constants["electron gyromag. ratio"][0]
span = 2500.0
start = [np.cos(phi_test), np.sin(phi_test), 0.0]
settled = solve_ivp(llg, (0, span), start, method="DOP853",
                    rtol=1e-9, atol=1e-12).y[:, -1]
static = np.array(balance(Bx, By, 0.0, 1.0))
assert np.max(abs(settled - static)) < 1e-6
dphi = np.arctan2(settled[1], settled[0]) - phi_test
dphi_formula = b_y * np.cos(phi_test) / B_test
mz_formula = b_D * np.cos(phi_test) / (B_test + B_K)
assert abs(dphi / dphi_formula - 1) < 0.02
assert abs(settled[2] / mz_formula - 1) < 0.02

# Angular harmonics: cos(3 phi) sees only b_y, cos(phi) sees all three
a1 = 2 * np.mean(exact * np.cos(angles), axis=1)
a3 = 2 * np.mean(exact * np.cos(3 * angles), axis=1)
a3_formula = R_P * b_y / (2 * fields)
a1_formula = R_A * b_D / (2 * (fields + B_K)) + R_N + a3_formula
assert np.allclose(a3, a3_formula, rtol=1e-3)
assert np.allclose(a1, a1_formula, rtol=1e-3)

# Identifiability and the closed form of the normal matrix
assert np.linalg.matrix_rank(design(fields[:1], angles)) == 2
assert np.linalg.matrix_rank(X) == 3
u, v = 1 / (fields + B_K), 1 / fields
dd, dy, dn = R_A**2 * sum(u*u) / 8, R_A * R_P * sum(u*v) / 8, R_A * sum(u) / 4
yy, yn, nn = R_P**2 * sum(v*v) / 4, R_P * sum(v) / 4, len(fields) / 2
normal = len(angles) * np.array([[dd, dy, dn], [dy, yy, yn], [dn, yn, nn]])
assert np.allclose(normal, X.T @ X, rtol=1e-10)

# Noisy data and the global fit
rng = np.random.default_rng(7)
data = exact + noise * rng.standard_normal(exact.shape)
p = fit(X, data)
residual = data.ravel() - X @ p
noise_fit = np.sqrt(residual @ residual / (data.size - 3))
err = errors(X, noise_fit)
corr = np.linalg.inv(X.T @ X)
corr_DN = corr[0, 2] / np.sqrt(corr[0, 0] * corr[2, 2])
assert abs(noise_fit / noise - 1) < 0.2
assert np.all(abs(p - truth) < 4 * err)
trials = np.linalg.pinv(X) @ (noise * rng.standard_normal((data.size, 4000)))
assert np.allclose(trials.std(axis=1), errors(X, noise), rtol=0.05)

# Consequences of leaving out the Nernst column or the high fields
p_no_nernst = fit(X[:, :2], data)
assert abs(p_no_nernst[0] - b_D) > 10 * err[0]
low_fields = np.linspace(0.1, 0.2, len(fields))
err_full = errors(X, noise)
err_low = errors(design(low_fields, angles), noise)
assert err_low[0] > 3 * err_full[0]

# Oersted field at mid-width of the strip from line currents (lengths in nm)
nodes, weights = np.polynomial.legendre.leggauss(8)
w_nm, tm_nm, tf_nm = width * 1e9, t_metal * 1e9, t_magnet * 1e9
total = 0.0
for node, weight in zip(nodes, weights):
    d = tf_nm / 2 + tm_nm * (1 + node) / 2
    part = quad(lambda y: d / (y * y + d * d), -w_nm / 2, w_nm / 2,
                points=[-1000, -100, -10, 0, 10, 100, 1000], limit=200)[0]
    total += weight / 2 * part
b_strip = -const.mu_0 * share * I0 / (2 * np.pi * width) * total
assert abs(b_strip / b_Oe - 1) < 2e-3

# Mean self-heating: oxide drop plus spreading in the silicon under the bar
t_oxide, k_oxide, k_silicon = 100e-9, 1.4, 140.0
sheet = 1 / (g_metal + g_magnet)
flux = 0.5 * I0**2 * sheet / width**2
shape = 2 * (width * np.arcsinh(length / width)
             + length * np.arcsinh(width / length))
corner = np.arctan2(length, width)
shape_quad = 4 * (quad(lambda a: width / 2 / np.cos(a), 0, corner)[0]
                  + quad(lambda a: length / 2 / np.sin(a), corner, np.pi/2)[0])
assert abs(shape / shape_quad - 1) < 1e-8
heating = flux * t_oxide / k_oxide + flux * shape / (2 * np.pi * k_silicon)
softening = 1e-3  # assumed fractional loss of B_K per kelvin

# Neglected effects, as shifts of the noiseless fit.
# B_K is lowered by the mean heating only; at 100 Hz the heating follows s**2,
# so B_K also oscillates, which doubles the b_D shift to about 0.0034 mT.
base = fit(X, exact)
B_a, tilt_deg, R_O = 1e-3, 1.0, 5e-6
with_ordinary = simulate(fields, angles, ordinary=R_O)[1]
hot = simulate(fields, angles, plane=B_K * (1 - softening * heating))[1]
shifts = {
    "finite drive": base - truth,
    "easy axis along x": fit(X, simulate(fields, angles, axis=B_a)[1]) - base,
    "field tilt": fit(X, simulate(fields, angles,
                                  tilt=np.radians(tilt_deg))[1]) - base,
    "ordinary Nernst": fit(X, with_ordinary) - base,
    "B_K taken 5% high": fit(design(fields, angles, 1.05 * B_K), exact) - base,
    "constant loss of B_K": fit(X, hot) - base,
}
extra = np.outer(fields, np.cos(angles)).reshape(-1, 1)
X4 = np.hstack([X, extra])
p4 = fit(X4, with_ordinary)
err4 = errors(X4, noise)
assert abs(p4[0] - b_D) < 0.1 * abs(shifts["ordinary Nernst"][0])
assert abs(p4[3] / R_O - 1) < 0.02

# Conversion of the fitted torque
b_F_fit = p[1] - b_Oe
efficiency = 2 * const.e / const.hbar * M_s * t_magnet * p[0] / J_metal
eff_err = efficiency * err[0] / p[0]

mT, uO = 1e3, 1e6
print(f"Peak current {I0*1e3:.1f} mA, frequency {frequency:.0f} Hz")
print(f"Bar width {width*1e6:.0f} um, length {length*1e6:.0f} um")
print(f"Thickness: metal {t_metal*1e9:.0f} nm, magnet {t_magnet*1e9:.0f} nm")
print(f"Resistivity: metal {rho_metal*1e8:.0f}, "
      f"magnet {rho_magnet*1e8:.0f} uOhm cm")
print(f"M_s {M_s/1e3:.0f} kA/m, B_K {B_K:.2f} T, damping {damping:.2f}")
print(f"R_A {R_A:.2f} Ohm, R_P {R_P:.3f} Ohm, R_N {R_N*uO:.0f} uOhm")
print(f"Input b_D {b_D*mT:.3f} mT, b_F {b_F*mT:.3f} mT")
print(f"Current share of metal {share*100:.2f} %")
print(f"Current density in metal {J_metal/1e4:.3e} A/cm2")
print(f"Oersted field: sheet {b_Oe*mT:.4f} mT, strip {b_strip*mT:.4f} mT")
print(f"Input b_y = b_F + b_Oe {b_y*mT:.4f} mT")
print(f"Noise per reading {noise*uO:.1f} uOhm, readings {data.size}")
iB, ip = 2, 3
row = iB * len(angles) + ip
terms = X[row] * truth * uO
print(f"Data point: B {fields[iB]:.2f} T, phi {np.degrees(angles[ip]):.0f} deg")
print(f"  DL {terms[0]:.2f}, FL+Oe {terms[1]:.2f}, ANE {terms[2]:.2f} uOhm")
print(f"  formula {formula[iB, ip]*uO:.3f}, full {exact[iB, ip]*uO:.3f}, "
      f"noisy {data[iB, ip]*uO:.3f} uOhm")
print(f"Largest formula error {deviation*uO:.4f} uOhm")
print(f"Its ratio, full to half current {cubic_ratio:.3f} (no unit)")
print(f"LLG test: B {B_test:.1f} T, phi {np.degrees(phi_test):.0f} deg, "
      f"time {span/gamma*1e9:.1f} ns")
print(f"  m_z: LLG {settled[2]:.6f}, formula {mz_formula:.6f} (no unit)")
print(f"  turn: LLG {dphi*1e3:.4f}, formula {dphi_formula*1e3:.4f} mrad")
print("Amplitudes of cos(phi) [D] and cos(2phi)cos(phi) [F], uOhm:")
print("  B (T)   D fit   D input   F fit   F input")
shape2 = np.stack([np.cos(angles), np.cos(2*angles)*np.cos(angles)], axis=1)
for i, B in enumerate(fields):
    D, F = fit(shape2, data[i])
    D0, F0 = R_A * b_D / (2 * (B + B_K)) + R_N, R_P * b_y / B
    print(f"  {B:4.2f}  {D*uO:7.2f}  {D0*uO:7.2f}  {F*uO:8.2f}  {F0*uO:8.2f}")
print(f"Fit b_D {p[0]*mT:.4f} +- {err[0]*mT:.4f} mT")
print(f"Fit b_y {p[1]*mT:.4f} +- {err[1]*mT:.4f} mT")
print(f"Fit R_N {p[2]*uO:.2f} +- {err[2]*uO:.2f} uOhm")
print(f"Noise from residuals {noise_fit*uO:.3f} uOhm")
print(f"Correlation of b_D and R_N {corr_DN:.3f} (no unit)")
print(f"b_F after Oersted subtraction {b_F_fit*mT:.4f} mT")
print(f"Efficiency xi {efficiency:.4f} +- {eff_err:.4f} (no unit)")
print(f"Without Nernst column: b_D {p_no_nernst[0]*mT:.4f} mT")
print(f"b_D error, fields 0.1-1.8 T: {err_full[0]*mT:.4f} mT")
print(f"b_D error, fields 0.1-0.2 T: {err_low[0]*mT:.4f} mT")
print(f"Assumed: anisotropy {B_a*mT:.1f} mT, tilt {tilt_deg:.1f} deg, "
      f"ord. Nernst {R_O*uO:.1f} uOhm/T")
print(f"Oxide {t_oxide*1e9:.0f} nm; conductivity {k_oxide:.1f} (oxide), "
      f"{k_silicon:.0f} (Si) W/(m K)")
print(f"Mean heating {heating:.2f} K, B_K loss {softening*100:.1f} %/K")
print("Shifts: b_D (mT), b_y (mT), R_N (uOhm)")
for name, d in shifts.items():
    print(f"  {name:20s} {d[0]*mT:8.5f} {d[1]*mT:8.5f} {d[2]*uO:8.3f}")
print(f"With B cos(phi) column: b_D {p4[0]*mT:.4f} mT, "
      f"error {err4[0]*mT:.4f} mT")
print("checks complete")
```

Printed output:

```
Peak current 5.0 mA, frequency 100 Hz
Bar width 10 um, length 100 um
Thickness: metal 5 nm, magnet 2 nm
Resistivity: metal 25, magnet 150 uOhm cm
M_s 1000 kA/m, B_K 0.80 T, damping 0.02
R_A 0.50 Ohm, R_P 0.050 Ohm, R_N 100 uOhm
Input b_D 1.500 mT, b_F -0.300 mT
Current share of metal 93.75 %
Current density in metal 9.375e+06 A/cm2
Oersted field: sheet -0.2945 mT, strip -0.2944 mT
Input b_y = b_F + b_Oe -0.5945 mT
Noise per reading 2.0 uOhm, readings 288
Data point: B 0.20 T, phi 30 deg
  DL 324.76, FL+Oe -64.36, ANE 86.60 uOhm
  formula 347.003, full 347.002, noisy 348.381 uOhm
Largest formula error 0.0057 uOhm
Its ratio, full to half current 8.000 (no unit)
LLG test: B 0.1 T, phi 40 deg, time 14.2 ns
  m_z: LLG 0.001282, formula 0.001277 (no unit)
  turn: LLG -4.5594, formula -4.5543 mrad
Amplitudes of cos(phi) [D] and cos(2phi)cos(phi) [F], uOhm:
  B (T)   D fit   D input   F fit   F input
  0.10   516.51   516.67   -296.02   -297.26
  0.15   494.20   494.74   -198.23   -198.17
  0.20   475.54   475.00   -149.63   -148.63
  0.30   440.90   440.91    -98.26    -99.09
  0.50   388.71   388.46    -59.55    -59.45
  0.80   333.26   334.38    -36.79    -37.16
  1.20   286.94   287.50    -25.82    -24.77
  1.80   244.35   244.23    -16.21    -16.51
Fit b_D 1.5021 +- 0.0028 mT
Fit b_y -0.5935 +- 0.0012 mT
Fit R_N 99.33 +- 0.54 uOhm
Noise from residuals 1.869 uOhm
Correlation of b_D and R_N -0.939 (no unit)
b_F after Oersted subtraction -0.2989 mT
Efficiency xi 0.0974 +- 0.0002 (no unit)
Without Nernst column: b_D 1.9915 mT
b_D error, fields 0.1-1.8 T: 0.0030 mT
b_D error, fields 0.1-0.2 T: 0.0188 mT
Assumed: anisotropy 1.0 mT, tilt 1.0 deg, ord. Nernst 5.0 uOhm/T
Oxide 100 nm; conductivity 1.4 (oxide), 140 (Si) W/(m K)
Mean heating 0.95 K, B_K loss 0.1 %/K
Shifts: b_D (mT), b_y (mT), R_N (uOhm)
  finite drive         -0.00002 -0.00001    0.002
  easy axis along x     0.00570 -0.00147   -0.758
  field tilt            0.00006 -0.00009   -0.003
  ordinary Nernst      -0.04450  0.00129   11.871
  B_K taken 5% high     0.09007  0.00136   -7.370
  constant loss of B_K  0.00170  0.00003   -0.141
With B cos(phi) column: b_D 1.5000 mT, error 0.0102 mT
checks complete
```
